**Kink-rounding barrier and the meandering of a close-packed step**

The program tests the claim that an extra barrier for edge atoms rounding kinks drives an uphill edge current J = αm, where m is the step slope, so that long ripples of wavenumber k grow at the rate αk² without any terrace barrier. Here f is the landing rate per edge site, p the factor by which kink rounding is slowed, n the kink density, and B the upper bound on the smoothing coefficient. It asserts that diffusion between wavy steps with symmetric attachment gives no growth, while a complete terrace barrier does, and that the mean displacement on single segments and the equilibrium kink density and stiffness agree with independent calculations. It also solves for the mean incorporation at each site of random steps of three million sites, with the kinks held fixed, and asserts agreement with the current law within 15%. The growth rates solved in this way, divided by f, are 1.730e-03 against 1.762e-03 for the close-packed step and -2.066e-04 against -2.040e-04 at mean slope 0.3; without the kink barrier the close-packed rate drops to 1.3e-05. For the worked example the output gives α = 52.24 sites²/s and, for this α, a fastest wavelength of at most 571 nm and an e-folding time of at most 25.3 layers. The kinks are assumed to stay near thermal equilibrium; the program gives only a lower bound on the ratio of the landing rate to the rate at which kinks equilibrate, and does not simulate moving kinks.

## Numerical verification

```python
"""
Result under test: an extra barrier for edge atoms rounding kinks drives an
uphill current along a growing close-packed step, J = alpha * slope, alpha > 0,
so long meanders grow at rate alpha*k^2 although terrace atoms attach to the
step equally from both sides (no Ehrlich-Schwoebel barrier).

Symbols (lengths in lattice sites unless a unit is given)
  f         atoms landing on the step edge, per site and second
  D         hop rate of an edge atom in each direction on a straight edge
  p         factor exp(-E_k/kT) by which rounding a kink is slower
  kink_len  1/p - 1, length that measures the kink barrier
  n, m      total kink density and mean slope (up kinks minus down kinks)
  w         exp(-kink energy/kT)
  lever     alpha/f, mean uphill transport per unit slope, in sites^2
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)


def lever(n, kink_len):
    """Average over the geometric distribution of kink distances."""
    ell = np.arange(1, int(45 / n) + 60, dtype=float)
    prob = n * (1 - n) ** (ell - 1)
    return np.sum(prob * kink_len * ell * (ell - 1) / (2 * (ell + kink_len)))


def kink_density(m, w):
    """Equilibrium kink density of a step with mean slope m."""
    q = 4 * w**2
    return (-q + np.sqrt(q**2 + (1 - q) * (m**2 + q))) / (1 - q)


def current_law(m, w, kink_len):
    """Edge current divided by f."""
    return m * lever(kink_density(m, w), kink_len)


def draw_kinks(slope, w):
    """Random independent kinks (+1, -1 or 0) for a given local slope."""
    n = kink_density(slope, w)
    u = rng.random(len(slope))
    kinks = np.zeros(len(slope), dtype=np.int8)
    kinks[u < (n + slope) / 2] = 1
    kinks[u > 1 - (n - slope) / 2] = -1
    return kinks


def solve_edge(kinks, p, landing, pinned=0.0):
    """Steady edge-atom density and bond currents, with D = 1.
    Sites at the foot of a kink hold the density 'pinned'."""
    size = len(kinks) + 1
    rate = np.where(kinks == 0, 1.0, p)
    sink = np.zeros(size, dtype=bool)
    sink[:-1] |= kinks == 1
    sink[1:] |= kinks == -1
    sink[[0, -1]] = True
    out_rate = np.zeros(size)
    out_rate[:-1] += rate
    out_rate[1:] += rate
    bands = np.zeros((3, size))
    bands[1] = np.where(sink, 1.0, out_rate)
    bands[0, 1:] = np.where(sink[:-1], 0.0, -rate)
    bands[2, :-1] = np.where(sink[1:], 0.0, -rate)
    density = solve_banded((1, 1), bands, np.where(sink, pinned, landing))
    return density, rate * (density[:-1] - density[1:])


# ---- Terrace control: wavy steps, terrace width = F = D_terrace = 1 ----
def terrace_growth(k, phase, blocked):
    """Complex growth rate of a small ripple, from boundary collocation.
    blocked=True forbids attachment from the upper terrace."""
    amp = 1e-3
    x = 2 * np.pi / k * np.arange(64) / 64
    low, low_slope = amp * np.cos(k * x), -amp * k * np.sin(k * x)
    top = 1 + amp * np.cos(k * x + phase)
    top_slope = -amp * k * np.sin(k * x + phase)

    def basis(y, slope):
        value = [np.ones_like(y), y]
        flux = [np.zeros_like(y), np.ones_like(y)]
        for q in k * np.arange(1, 6):
            cosine, sine = np.cos(q * x), np.sin(q * x)
            for trig, deriv in ((cosine, -q * sine), (sine, q * cosine)):
                for sign, origin in ((1, 1.0), (-1, 0.0)):
                    decay = np.exp(sign * q * (y - origin))
                    value.append(trig * decay)
                    flux.append((sign * q * trig - slope * deriv) * decay)
        return np.array(value).T, np.array(flux).T

    low_value, low_flux = basis(low, low_slope)
    top_value, top_flux = basis(top, top_slope)
    matrix = np.vstack([low_value, top_flux if blocked else top_value])
    target = np.concatenate([low**2 / 2, top if blocked else top**2 / 2])
    coef = np.linalg.lstsq(matrix, target, rcond=None)[0]
    from_ahead = low_flux @ coef - low
    from_behind = -(top_flux @ coef - top)
    return 2 * np.mean(from_ahead * np.exp(-1j * k * x)
                       + from_behind * np.exp(-1j * (k * x + phase))) / amp


k_test = 1.3
for phase in (0.0, 0.8, 2.5):
    rate = terrace_growth(k_test, phase, False)
    assert abs(rate - 1j * k_test * np.sin(phase) / np.sinh(k_test)) < 1e-4
symmetric_rate = terrace_growth(k_test, 0.8, False)
blocked_rate = terrace_growth(k_test, 0.0, True)
blocked_formula = (1 + k_test * np.sinh(k_test)) / np.cosh(k_test) - 1
assert abs(blocked_rate - blocked_formula) < 1e-4 and blocked_formula > 0


# ---- One segment between ascending kinks: mean final displacement ----
def mean_displacement(ell, p):
    """From the expected final site of an atom landing on each site."""
    matrix, target = np.zeros((ell, ell)), np.zeros(ell)
    for site in range(1, ell):
        back = p if site == 1 else 1.0
        matrix[site - 1, site - 1] = back + 1
        matrix[site - 1, site] = -1
        if site > 1:
            matrix[site - 1, site - 2] = -back
    matrix[-1, -1], target[-1] = 1, ell
    return np.mean(np.linalg.solve(matrix, target) - np.arange(1, ell + 1))


for ell, p in ((1, 0.2), (2, 0.5), (12, 0.2), (40, 0.01), (12, 1.0)):
    length = 1 / p - 1
    formula = length * (ell - 1) / (2 * (ell + length))
    assert abs(mean_displacement(ell, p) - formula) < 1e-9
shift_barrier = mean_displacement(12, 0.2)
shift_free = mean_displacement(12, 1.0)
assert abs(lever(0.05, 1e9) / (0.95 / 0.05**2) - 1) < 1e-5
assert abs(lever(0.05, 1e-6) / (1e-6 * 0.95 / 0.1) - 1) < 1e-5

# ---- Kink density and stiffness from direct free-energy minimization ----
w_test = 0.05


def free_energy(m):
    """Smallest free energy per site over kT, and the kink density there."""
    def energy(n):
        parts = np.array([(n + m) / 2, (n - m) / 2, 1 - n])
        return -n * np.log(w_test) + np.sum(parts * np.log(parts))
    best = minimize_scalar(energy, bounds=(abs(m) + 1e-9, 0.999),
                           method="bounded", options={"xatol": 1e-11})
    return best.fun, best.x


for m in (0.0, 0.05, 0.3):
    assert abs(free_energy(m)[1] - kink_density(m, w_test)) < 1e-5
dm = 0.004
stiffness = (free_energy(dm)[0] + free_energy(-dm)[0]
             - 2 * free_energy(0.0)[0]) / dm**2
assert abs(stiffness * kink_density(0.0, w_test) - 1) < 5e-3

# ---- Meander growth from mean incorporation at each site of random steps ----
size, period, len_test = 3_000_000, 1000, 20.0
k_wave = 2 * np.pi / period


def counted_growth(mean_slope, slope_amp, p):
    """Growth rate of the ripple (slope_amp/k) cos(kx), with f = 1."""
    x = np.arange(size)
    slope = mean_slope - slope_amp * np.sin(k_wave * (x[:-1] + 0.5))
    current = solve_edge(draw_kinks(slope, w_test), p, 1.0)[1]
    joined = np.ones(size)
    joined[:-1] -= current
    joined[1:] += current
    return 2 * np.mean(joined * np.cos(k_wave * x)) * k_wave / slope_amp


def predicted_growth(mean_slope, slope_amp):
    """Same rate from the current law, averaged over the finite ripple."""
    angle = 2 * np.pi * (np.arange(200) + 0.5) / 200
    values = [current_law(mean_slope - slope_amp * np.sin(a), w_test, len_test)
              for a in angle]
    return -2 * np.mean(values * np.sin(angle)) * k_wave**2 / slope_amp


p_test = 1 / (1 + len_test)
flat_counted = counted_growth(0.0, 0.03, p_test)
flat_predicted = predicted_growth(0.0, 0.03)
tilt_counted = counted_growth(0.3, 0.1, p_test)
tilt_predicted = predicted_growth(0.3, 0.1)
free_counted = counted_growth(0.0, 0.03, 1.0)
# the random kinks leave a sampling error of a few per cent
assert flat_counted > 0 and abs(flat_counted / flat_predicted - 1) < 0.15
assert tilt_counted < 0 and abs(tilt_counted / tilt_predicted - 1) < 0.15
assert abs(free_counted) < 0.1 * flat_counted

# ---- Worked example ----
a_nm, temp, flux, width = 0.25, 370.0, 0.005, 20
e_kink, e_hop, e_round, attempt = 0.13, 0.25, 0.15, 1e12
e_detach, e_terrace = 0.75, 0.40
kT = Boltzmann * temp / elementary_charge
w = np.exp(-e_kink / kT)
n0 = kink_density(0.0, w)
D = attempt * np.exp(-e_hop / kT)
p = np.exp(-e_round / kT)
kink_len = 1 / p - 1
f = flux * width
rho_eq = w**2
alpha = f * lever(n0, kink_len)
B = D * rho_eq / n0
wavelength = 2 * np.pi * np.sqrt(2 * B / alpha)
growth = alpha**2 / (4 * B)
k_grid = np.linspace(1e-3, 1, 20001) * np.sqrt(alpha / B)
sigma = alpha * k_grid**2 - B * k_grid**4
assert abs(2 * np.pi / k_grid[np.argmax(sigma)] / wavelength - 1) < 1e-3
assert abs(sigma.max() / growth - 1) < 1e-6
turn = minimize_scalar(lambda m: -current_law(m, w, kink_len),
                       bounds=(1e-4, 0.9), method="bounded")
blocked_drive = flux * width**2 / 2
small = 0.02
assert abs(terrace_growth(small, 0.0, True).real / (small**2 / 2) - 1) < 0.02

# upper bound on the mobility, and the life of edge atoms, with kinks held fixed
kinks = draw_kinks(np.zeros(size - 1), w)
mobility_ratio = np.mean(solve_edge(kinks, p, 0.0, -np.arange(size) * 1.0)[1])
assert 0 < mobility_ratio < 1
density = solve_edge(kinks, p, 1.0)[0]
lifetime = np.mean(density) / D
segment = np.concatenate([[0], np.cumsum(kinks != 0)])
partners = f / D * np.mean(np.bincount(segment, weights=density)[segment])
detach_chance = attempt * np.exp(-e_detach / kT) * lifetime
e_adatom = e_detach + 2 * e_kink - e_terrace
terrace_smoothing = width * np.exp(-(e_terrace + e_adatom) / kT) \
    / (np.exp(-e_hop / kT) * rho_eq)
D_terrace = attempt * np.exp(-e_terrace / kT)
terrace_partners = flux * width**4 / (12 * D_terrace)
kink_lag = f / (D * rho_eq * mobility_ratio * n0**3)
wander = np.sqrt(n0 * wavelength / 6)
assert wavelength * n0 > 10 and kink_lag < 0.1 and wander < width / 2
assert max(partners, detach_chance, terrace_smoothing, terrace_partners) < 0.02

print("TESTS (lattice units)")
print(f"terrace only, kL=1.3, phase 0.8: real part/F = {symmetric_rate.real:.1e}")
print(f"  imaginary part/F = {symmetric_rate.imag:.4f}")
print(f"terrace with full step barrier, in phase: rate/F = {blocked_rate.real:.4f}")
print(f"12-site segment, p=0.2: mean uphill shift = {shift_barrier:.4f} sites")
print(f"12-site segment, p=1: mean uphill shift = {abs(shift_free):.1e} sites")
print(f"random steps: w = {w_test}, kink length = {len_test:.0f} sites, "
      f"ripple = {period} sites")
print(f"close-packed: solved rate/f = {flat_counted:.3e}, "
      f"law = {flat_predicted:.3e}")
print(f"mean slope 0.3: solved rate/f = {tilt_counted:.3e}, "
      f"law = {tilt_predicted:.3e}")
print(f"close-packed, no kink barrier: solved rate/f = {free_counted:.1e}")
print(f"stiffness/kT times kink density = "
      f"{stiffness * kink_density(0.0, w_test):.4f}")
print("EXAMPLE INPUTS")
print(f"site spacing = {a_nm} nm, temperature = {temp:.0f} K, kT = {kT:.5f} eV")
print(f"deposition = {flux} ML/s, terrace width = {width} sites "
      f"= {width * a_nm:.1f} nm")
print(f"kink energy = {e_kink} eV, edge hop barrier = {e_hop} eV")
print(f"extra kink barrier = {e_round} eV, attempt rate = {attempt:.0e} 1/s")
print(f"edge detachment barrier = {e_detach} eV, "
      f"terrace hop barrier = {e_terrace:.2f} eV")
print("EXAMPLE RESULTS")
print(f"w = {w:.5f}, kink density = {n0:.5f} per site")
print(f"mean kink spacing = {1 / n0:.1f} sites = {a_nm / n0:.2f} nm")
print(f"p = {p:.5f}, kink length = {kink_len:.1f} sites "
      f"= {kink_len * a_nm:.1f} nm")
print(f"edge hop rate D = {D:.3e} 1/s, landing rate f = {f:.3f} 1/s per site")
print(f"equilibrium edge-atom density = {rho_eq:.3e} per site")
print(f"lever alpha/f = {lever(n0, kink_len):.1f} sites^2")
print(f"alpha = {alpha:.2f} sites^2/s = {alpha * a_nm**2:.3f} nm^2/s")
print(f"B (upper bound) = {B:.3e} sites^4/s = {B * a_nm**4:.3e} nm^4/s")
print(f"fastest wavelength (upper bound) = {wavelength:.0f} sites "
      f"= {wavelength * a_nm:.0f} nm")
print(f"shortest unstable wavelength (upper bound) = {wavelength * a_nm / 2**0.5:.0f} nm")
print(f"peak growth rate (lower bound) = {growth:.3e} 1/s")
print(f"e-folding time (upper bound) = {1 / growth:.0f} s = {flux / growth:.1f} layers")
print(f"drive changes sign at slope {turn.x:.4f} "
      f"= {np.degrees(np.arctan(turn.x)):.2f} degrees")
print(f"full terrace barrier would give alpha = {blocked_drive:.2f} sites^2/s")
print(f"ratio of kink drive to that = {alpha / blocked_drive:.1f}")
print("KINK BARRIER VARIED (eV: alpha in sites^2/s, upper bound on wavelength in nm)")
for barrier in (0.02, 0.05, 0.10, 0.15, 0.25):
    drive = f * lever(n0, np.exp(barrier / kT) - 1)
    print(f"  {barrier:.2f}: {drive:.2f}, "
          f"{2 * np.pi * np.sqrt(2 * B / drive) * a_nm:.0f}")
print("NEGLECTED EFFECTS")
print(f"fixed-kink upper bound on mobility / unobstructed bound = {mobility_ratio:.3f}")
print(f"  upper bound on wavelength from that = "
      f"{wavelength * a_nm * np.sqrt(mobility_ratio):.0f} nm")
print(f"kinks per fastest wavelength (upper bound) = {wavelength * n0:.1f}")
print(f"mean life of a landed edge atom = {lifetime:.2e} s")
print(f"other landed atoms on its segment = {partners:.1e}")
print(f"chance to detach before reaching a kink = {detach_chance:.1e}")
print(f"smoothing through terrace / B = {terrace_smoothing:.1e}")
print(f"adatoms per terrace square = {terrace_partners:.1e}")
print(f"landing rate / kink equilibration rate (lower bound) = {kink_lag:.3f}")
print(f"thermal wandering (upper bound) = {wander:.2f} sites = {wander * a_nm:.2f} nm")
print("finished without a failed check")
```

Running it gives:

```
TESTS (lattice units)
terrace only, kL=1.3, phase 0.8: real part/F = -2.5e-13
  imaginary part/F = 0.5491
terrace with full step barrier, in phase: rate/F = 0.6276
12-site segment, p=0.2: mean uphill shift = 1.3750 sites
12-site segment, p=1: mean uphill shift = 3.1e-16 sites
random steps: w = 0.05, kink length = 20 sites, ripple = 1000 sites
close-packed: solved rate/f = 1.730e-03, law = 1.762e-03
mean slope 0.3: solved rate/f = -2.066e-04, law = -2.040e-04
close-packed, no kink barrier: solved rate/f = 1.3e-05
stiffness/kT times kink density = 0.9999
EXAMPLE INPUTS
site spacing = 0.25 nm, temperature = 370 K, kT = 0.03188 eV
deposition = 0.005 ML/s, terrace width = 20 sites = 5.0 nm
kink energy = 0.13 eV, edge hop barrier = 0.25 eV
extra kink barrier = 0.15 eV, attempt rate = 1e+12 1/s
edge detachment barrier = 0.75 eV, terrace hop barrier = 0.40 eV
EXAMPLE RESULTS
w = 0.01695, kink density = 0.03280 per site
mean kink spacing = 30.5 sites = 7.62 nm
p = 0.00905, kink length = 109.4 sites = 27.4 nm
edge hop rate D = 3.933e+08 1/s, landing rate f = 0.100 1/s per site
equilibrium edge-atom density = 2.874e-04 per site
lever alpha/f = 522.4 sites^2
alpha = 52.24 sites^2/s = 3.265 nm^2/s
B (upper bound) = 3.447e+06 sites^4/s = 1.347e+04 nm^4/s
fastest wavelength (upper bound) = 2283 sites = 571 nm
shortest unstable wavelength (upper bound) = 403 nm
peak growth rate (lower bound) = 1.979e-04 1/s
e-folding time (upper bound) = 5052 s = 25.3 layers
drive changes sign at slope 0.0383 = 2.19 degrees
full terrace barrier would give alpha = 1.00 sites^2/s
ratio of kink drive to that = 52.2
KINK BARRIER VARIED (eV: alpha in sites^2/s, upper bound on wavelength in nm)
  0.02: 1.25, 3682
  0.05: 5.08, 1830
  0.10: 21.62, 887
  0.15: 52.24, 571
  0.25: 86.87, 443
NEGLECTED EFFECTS
fixed-kink upper bound on mobility / unobstructed bound = 0.455
  upper bound on wavelength from that = 385 nm
kinks per fastest wavelength (upper bound) = 74.9
mean life of a landed edge atom = 4.07e-06 s
other landed atoms on its segment = 4.2e-05
chance to detach before reaching a kink = 2.5e-04
smoothing through terrace / B = 3.1e-06
adatoms per terrace square = 1.9e-05
landing rate / kink equilibration rate (lower bound) = 0.055
thermal wandering (upper bound) = 3.53 sites = 0.88 nm
finished without a failed check
```
